# Why boundary-limited heat conduction in silicon depends on the rod axis: verification in Python

```python
"""Boundary-limited heat conduction of a cubic crystal rod with diffuse walls.

Result under test: for a long round rod of radius R along axis n,
  kappa = (2 pi^2/15) kB (kB T/hbar)^3 (8R/(3 pi)) S(n),
  S(n)  = sum over branches of the k-direction average of Vz^2/(Vperp v^3),
with v the phase speed and V the group velocity (Vz along, Vperp across n).
This is exact if a mirror plane lies across the rod; otherwise the wall
temperature varies around the rim and lowers kappa. For silicon, phonon
focusing makes a [100] rod conduct markedly better than a [111] rod.
Elastic constants are ordered (C11, C12, C44), in Pa.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

RHO = 2330.0                                # kg/m^3, rough
SI = np.array([166.0, 64.0, 80.0]) * 1e9    # Pa, rough rounded values
DIAM, LENGTH, TEMP = 5e-3, 50e-3, 3.0       # m, m, K
AXES = {  # two transverse vectors, rod axis, rotation order about the axis
    "[100]": ([0, 1, 0], [0, 0, 1], [1, 0, 0], 4),
    "[110]": ([0, 0, 1], [1, -1, 0], [1, 1, 0], 2),
    "[111]": ([1, -1, 0], [1, 1, -2], [1, 1, 1], 3)}


def unit(vector):
    vector = np.array(vector, float)
    return vector / np.linalg.norm(vector)


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def modes(c, k):
    """Phase speeds [direction, branch], group velocities [.., .., xyz]."""
    c11, c12, c44 = c
    cubic = c11 - c12 - 2 * c44
    gamma = (c12 + c44) * k[:, :, None] * k[:, None, :]
    for i in range(3):
        gamma[:, i, i] += c44 + cubic * k[:, i]**2
    val, vec = np.linalg.eigh(gamma)
    speed = np.sqrt(val / RHO)
    e = np.swapaxes(vec, 1, 2)
    kk = k[:, None, :]
    along = np.sum(e * kk, axis=2, keepdims=True)
    group = c44 * kk + (c12 + c44) * e * along + cubic * e**2 * kk
    return speed, group / (RHO * speed[:, :, None])


def sample(c, axis, n_theta=300, n_phi=200):
    """Modes on a polar grid about the rod (one symmetry sector, half sphere)."""
    a1, a2, a3, fold = AXES[axis]
    a1, a2, a3 = unit(a1), unit(a2), unit(a3)
    theta, wt = gauss(n_theta, 0, np.pi / 2)
    phi = (np.arange(n_phi) + 0.5) * 2 * np.pi / fold / n_phi
    th, ph = [x.ravel() for x in np.meshgrid(theta, phi, indexing="ij")]
    k = (np.outer(np.sin(th) * np.cos(ph), a1)
         + np.outer(np.sin(th) * np.sin(ph), a2) + np.outer(np.cos(th), a3))
    solid = np.repeat(wt * np.sin(theta), n_phi) / n_phi
    speed, group = modes(c, k)
    v1, v2, vz = group @ a1, group @ a2, group @ a3
    return dict(w=solid[:, None] / speed**3, vz=vz, vp=np.hypot(v1, v2),
                psi=np.arctan2(v2, v1), speed=speed, th=th, solid=solid,
                fold=fold)


def branch_sums(s):
    return np.sum(s["w"] * s["vz"]**2 / s["vp"], axis=0)


def rod_sum(c, axis, n_theta=200, n_phi=120):
    return branch_sums(sample(c, axis, n_theta, n_phi)).sum()


def ratio_100_111(c):
    return rod_sum(c, "[100]") / rod_sum(c, "[111]")


# ---- group velocity against differences of frequencies from the full tensor
d3 = np.eye(3)
same = np.einsum("ij,jk,kl->ijkl", d3, d3, d3)
tensor = (SI[1] * np.einsum("ij,kl->ijkl", d3, d3)
          + SI[2] * (np.einsum("ik,jl->ijkl", d3, d3)
                     + np.einsum("il,jk->ijkl", d3, d3))
          + (SI[0] - SI[1] - 2 * SI[2]) * same)


def frequency(k):
    return np.sqrt(np.linalg.eigvalsh(
        np.einsum("ijkl,j,l->ik", tensor, k, k)) / RHO)


k_test = unit([0.8, 0.45, 0.2])
diff = np.array([(frequency(k_test + 1e-5 * u) - frequency(k_test - 1e-5 * u))
                 / 2e-5 for u in d3]).T
assert np.allclose(diff, modes(SI, k_test[None])[1][0], atol=0.1)

# ---- local deflection of energy flow near [100] and the cone at [111]
c11, c12, c44 = SI
mix = (c12 + c44)**2 / (c11 - c44)
eps = 1e-3
deflection = []
for t in ([0, 1, 0], [0, 1, 1]):
    t = unit(t)
    v = modes(SI, unit(np.array([1.0, 0, 0]) + eps * t)[None])[1][0]
    deflection.append(v @ t / v[:, 0] / eps)
a_long = (c44 + mix) / c11
formula = [[(c11 - mix) / c44, 1.0, a_long],
           [((c11 + c44 + c12 + c44) / 2 - mix) / c44,
            (c11 - c12) / 2 / c44, a_long]]
assert np.allclose(deflection, formula, atol=2e-3)
v = modes(SI, unit(unit([1, 1, 1]) + 1e-4 * unit([1, 0.3, -1.3]))[None])[1][0]
cone_num = np.arccos(v[:2] @ unit([1, 1, 1]) / np.linalg.norm(v[:2], axis=1))
cone = np.arctan(abs(c11 - c12 - 2 * c44) / np.sqrt(2) / (c11 - c12 + c44))
assert np.allclose(cone_num, cone, atol=1e-3)

# ---- heat-capacity prefactor, isotropic limit, and ray-traced path average
planck = quad(lambda x: x**4 * np.exp(-x) / (1 - np.exp(-x))**2, 0, 80)[0]
prefactor = 2 * np.pi**2 / 15
assert abs(planck / (2 * np.pi**2) / prefactor - 1) < 1e-8
iso = np.array([180.0, 60.0, 60.0]) * 1e9
casimir = 2 / 3 * (2 * RHO / iso[2] + RHO / iso[0])   # (1/3) sum v^-2 * 2R, R=1
assert abs(8 / (3 * np.pi) * rod_sum(iso, "[111]") / casimir - 1) < 1e-6
s = sample(SI, "[111]", 20, 10)
rr, aa = np.meshgrid(np.sqrt((np.arange(60) + 0.5) / 60),
                     (np.arange(60) + 0.5) * 2 * np.pi / 60)
proj = rr.ravel() * np.cos(aa.ravel() - s["psi"].ravel()[:, None])
back = proj + np.sqrt(proj**2 + 1 - rr.ravel()**2)
traced = np.sum((s["w"] * s["vz"]**2 / s["vp"]).ravel() * back.mean(axis=1))
assert abs(traced / (8 / (3 * np.pi) * branch_sums(s).sum()) - 1) < 5e-3

# ---- silicon: three rod axes
data = {a: sample(SI, a) for a in AXES}
branches = {a: branch_sums(data[a]) for a in AXES}
total = {a: branches[a].sum() for a in AXES}
inv_cube = {a: data[a]["w"].sum() for a in AXES}
assert np.ptp(list(inv_cube.values())) < 5e-4 * inv_cube["[100]"]
thermal = prefactor * sc.k * (sc.k * TEMP / sc.hbar)**3
kappa = {a: thermal * 4 * DIAM / (3 * np.pi) * total[a] for a in AXES}
ratio = total["[100]"] / total["[111]"]
assert ratio > 1.15 and total["[100]"] > total["[110]"]
s = data["[100]"]
unfocused = np.pi / 4 * np.sum(s["solid"][:, None] / s["speed"]**2)

# second, unrelated direction grid; 1/Vperp peaks limit it to about a percent
n_pts = 120000
j = np.arange(n_pts) + 0.5
z = 1 - 2 * j / n_pts
az = np.pi * (1 + np.sqrt(5)) * j
k = np.stack([np.sqrt(1 - z**2) * np.cos(az),
              np.sqrt(1 - z**2) * np.sin(az), z], axis=1)
speed, group = modes(SI, k)


def spiral_sum(axes):
    out = 0.0
    for n in axes:
        vz = group @ unit(n)
        vp = np.sqrt(np.maximum(np.sum(group**2, axis=2) - vz**2, 1e-6))
        out += np.sum(vz**2 / vp / speed**3) / n_pts / len(axes)
    return out


ratio_spiral = (spiral_sum(d3) / spiral_sum(
    [[1, 1, 1], [1, 1, -1], [1, -1, 1], [-1, 1, 1]]))
assert abs(ratio_spiral / ratio - 1) < 0.02

# ---- focusing into a cone of half-angle 20 degrees, relative to isotropy
cos_cone = np.cos(np.radians(20))
focus, focus_branch = {}, {}
for a, s in data.items():
    inside = np.abs(s["vz"]) > cos_cone * np.hypot(s["vz"], s["vp"])
    focus[a] = np.sum(s["w"] * inside) / s["w"].sum() / (1 - cos_cone)
    focus_branch[a] = (np.sum(s["w"] * inside, axis=0) / s["w"].sum(axis=0)
                       / (1 - cos_cone))
assert focus["[100]"] > focus["[111]"]

# ---- control: energy forced to flow along the wave direction
plain = {}
for a, s in data.items():
    geometry = s["solid"] * np.cos(s["th"])**2 / np.sin(s["th"])
    plain[a] = np.sum(geometry[:, None] / s["speed"]**2)
ratio_plain = plain["[100]"] / plain["[111]"]
assert ratio_plain < 1.0

# ---- control: change C44 only, to either side of elastic isotropy
scan = {A: ratio_100_111([c11, c12, A * (c11 - c12) / 2])
        for A in (0.8, 1.0, 1.25)}
assert scan[0.8] < 1 < scan[1.25] and abs(scan[1.0] - 1) < 1e-5

# ---- weak-anisotropy law for [100] against [110]
step = 1.5e9
logs = [np.log(rod_sum(iso - [sgn * step, 0, 0], "[100]")
               / rod_sum(iso - [sgn * step, 0, 0], "[110]")) for sgn in (1, -1)]
slope_num = (logs[0] - logs[1]) / 2
b_t, b_l = step / (4 * iso[2]), -step / (2 * iso[0])
b_mean = (2 * b_t / iso[2] + b_l / iso[0]) / (2 / iso[2] + 1 / iso[0])
slope_law = 18 * 19 / 64 * b_mean * 0.5
assert abs(slope_num / slope_law - 1) < 0.04

# ---- wall temperature around the rim of the [111] rod (R = 1, unit gradient)
orders = np.array([3, 9, 15, 21, 27])


def rim_solution(s):
    """Least-dissipation rim temperature and its relative effect on kappa."""
    w, vz, vp = s["w"].ravel(), s["vz"].ravel(), s["vp"].ravel()
    mid = s["psi"].ravel() + np.pi / 2
    arg = orders[:, None] * mid
    shape = np.vstack([-2 * np.sin(arg), 2 * np.cos(arg)])
    h, wh = gauss(80, 0, np.pi)
    sines = np.tile(np.sin(orders[:, None] * h), (2, 1))
    quadratic = ((shape * w * vp) @ shape.T) * (
        (sines * wh * np.sin(h)) @ sines.T)
    linear = (shape @ (w * vz)) * 2 * (sines @ (wh * np.sin(h)**2))
    coef = -np.linalg.solve(quadratic, linear)
    return coef, 0.5 * linear @ coef / (8 / 3 * np.sum(w * vz**2 / vp))


def rim(coef, angle):
    out = np.zeros_like(angle)
    for i, n in enumerate(orders):
        out += coef[i] * np.cos(n * angle)
        out += coef[i + len(orders)] * np.sin(n * angle)
    return out


_, rim_effect = rim_solution(data["[111]"])
s = sample(SI, "[111]", 100, 60)
coef, _ = rim_solution(s)
turns = 2 * np.pi * np.arange(3) / 3
psi = np.concatenate([s["psi"].ravel() + t + f for t in turns
                      for f in (0, np.pi)])
vz = np.concatenate([f * s["vz"].ravel() for t in turns for f in (1, -1)])
vp, w = np.tile(s["vp"].ravel(), 6), np.tile(s["w"].ravel(), 6)
net = []
for angle in (np.arange(12) + 0.5) * np.pi / 18:
    c = np.maximum(np.cos(angle - psi), 0)
    start = 2 * psi + np.pi - angle
    bare = np.sum(w * c * 2 * c * vz)
    extra = np.sum(w * vp * c * (rim(coef, start)
                                 - rim(coef, np.array([angle]))))
    net.append([bare, bare + extra])
rms = np.sqrt(np.mean(np.array(net)**2, axis=0))
assert rms[1] < 0.1 * rms[0]       # remaining part: harmonics beyond the basis
ratio_full = ratio / (1 + rim_effect)

# ---- neglected effect: finite rod between two thermal reservoirs


def end_factor(x):
    """Reduction for a flight of axial reach x rod lengths, linear wall T."""
    y = np.maximum(x, 1)
    return np.where(x < 1, 1 - x / 3, 1 / y - 1 / (3 * y**2))


for x in (0.6, 1.7):
    z0 = -x + (np.arange(200000) + 0.5) * (1 + x) / 200000
    overlap = np.minimum(z0 + x, 1) - np.maximum(z0, 0)
    assert abs(np.mean(overlap**2) * (1 + x) / x**2 - end_factor(x)) < 1e-5
h, wh = gauss(12, 0, np.pi)
finite = {}
for a in ("[100]", "[111]"):
    s = data[a]
    reach = DIAM / LENGTH * np.abs(s["vz"]) / s["vp"]
    mean = sum(q * np.sin(x)**3 * end_factor(reach * np.sin(x))
               for x, q in zip(h, wh)) / (4 / 3)
    finite[a] = np.sum(s["w"] * s["vz"]**2 / s["vp"] * mean) / total[a]

# ---- neglected effect: square instead of round section (side 1)


def square_path(psi):
    big = np.maximum(np.abs(np.cos(psi)), np.abs(np.sin(psi)))
    small = np.minimum(np.abs(np.cos(psi)), np.abs(np.sin(psi)))
    return (0.5 - small / big / 6) / big


g = (np.arange(600) + 0.5) / 600
direct = np.minimum(g[:, None] / np.cos(0.4), g[None, :] / np.sin(0.4)).mean()
assert abs(direct / square_path(0.4) - 1) < 1e-4


def square_sum(a, turn=0.0):
    s = data[a]
    path = sum(square_path(s["psi"] + turn + 2 * np.pi * i / s["fold"])
               for i in range(s["fold"])) / s["fold"]
    return np.sum(s["w"] * s["vz"]**2 / s["vp"] * path)


square = [square_sum("[100]", t) / square_sum("[111]") for t in (0, np.pi / 4)]

# ---- neglected effects: isotopes, specular walls, dispersion, input errors
x_peak = minimize_scalar(lambda x: -x**4 * np.exp(-x) / (1 - np.exp(-x))**2,
                         bounds=(1, 8), method="bounded").x
omega = x_peak * sc.k * TEMP / sc.hbar
v_mean = (3 / inv_cube["[100]"])**(1 / 3)
wavelength = 2 * np.pi * v_mean / omega
share, mass = np.array([0.92, 0.05, 0.03]), np.array([28.0, 29.0, 30.0])
m_mean = share @ mass
disorder = share @ (1 - mass / m_mean)**2
volume = m_mean * sc.atomic_mass / RHO
isotope = volume * disorder * omega**4 / (4 * np.pi * v_mean**3)
iso_ratio = isotope * DIAM / v_mean
t_limit = TEMP * (0.1 / iso_ratio)**0.25
specular = {r: np.exp(-(4 * np.pi * r * 1e-9 / wavelength)**2) for r in (1, 20)}
dispersion = (omega / v_mean * volume**(1 / 3))**2 / 24
base = ratio_100_111(SI)
shifts = [ratio_100_111(SI * (1 + sgn * 0.03 * d3[i])) - base
          for i in range(3) for sgn in (1, -1)]

# ---- report
print("C11, C12, C44 (rough inputs):", SI / 1e9, "GPa")
print(f"density (rough input): {RHO:.0f} kg/m^3")
print(f"rod: diameter {DIAM*1e3:.1f} mm, length {LENGTH*1e3:.0f} mm, T {TEMP} K")
print(f"anisotropy 2C44/(C11-C12): {2*c44/(c11-c12):.3f}")
print(f"mean speed from v^-3 average: {v_mean:.0f} m/s")
print(f"heat capacity: {thermal*inv_cube['[100]']:.2f} J/(m^3 K)")
print("deflection factors near [100]: slow T, fast T, L")
print("  tilt towards [010]:", np.round(deflection[0], 3))
print("  tilt towards [011]:", np.round(deflection[1], 3))
print(f"cone half-angle at [111]: {np.degrees(cone):.2f} deg")
for a in AXES:
    print(f"{a} kappa0: {kappa[a]:.1f} W/(m K); relative to unfocused"
          f" mean: {total[a]/unfocused:.3f}")
    print("  shares slow T, fast T, L:", np.round(branches[a]/total[a], 3))
    print(f"  heat capacity in 20 deg cone / isotropic: {focus[a]:.3f};"
          " by branch:", np.round(focus_branch[a], 2))
print(f"ratio [100]/[111], no rim correction: {ratio:.3f}")
print(f"same ratio on second grid: {ratio_spiral:.3f}")
print(f"ratio [100]/[110]: {total['[100]']/total['[110]']:.3f}")
print(f"rim correction to [111] kappa: {100*rim_effect:.3f} %")
print(f"wall imbalance left after correction: {100*rms[1]/rms[0]:.2f} %")
print(f"[111] kappa with rim correction: "
      f"{kappa['[111]']*(1+rim_effect):.1f} W/(m K)")
print(f"ratio [100]/[111], final: {ratio_full:.3f}")
print(f"ratio [100]/[111] with focusing switched off: {ratio_plain:.3f}")
for A, value in scan.items():
    print(f"ratio [100]/[111] at anisotropy {A}: {value:.3f}")
print(f"weak-anisotropy test, ln([100]/[110]): integral {slope_num:.5f},"
      f" law {slope_law:.5f}")
print(f"finite-length factor, linear wall T: [100] {finite['[100]']:.3f},"
      f" [111] {finite['[111]']:.3f}")
print(f"finite-length ratio [100]/[111], linear wall T, no rim correction: "
      f"{ratio*finite['[100]']/finite['[111]']:.3f}")
print(f"square rods, ratio [100]/[111]: {square[0]:.3f} ({{100}} sides),"
      f" {square[1]:.3f} ({{110}} sides)")
print(f"dominant phonon: x = {x_peak:.2f}, {omega/2/np.pi/1e9:.0f} GHz,"
      f" wavelength {wavelength*1e9:.1f} nm")
print(f"isotope disorder parameter (rough abundances): {disorder:.2e}")
print(f"isotope rate / wall rate, dominant phonon only: {iso_ratio:.4f}")
print(f"temperature where that ratio is 0.1: {t_limit:.1f} K")
for r, value in specular.items():
    print(f"specular fraction at normal incidence, {r} nm roughness: {value:.2e}")
print(f"dispersion shift of frequency (chain estimate): {dispersion:.1e}")
print(f"largest ratio change for 3 % in one constant: "
      f"{np.max(np.abs(shifts)):.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
C11, C12, C44 (rough inputs): [166.  64.  80.] GPa
density (rough input): 2330 kg/m^3
rod: diameter 5.0 mm, length 50 mm, T 3.0 K
anisotropy 2C44/(C11-C12): 1.569
mean speed from v^-3 average: 5900 m/s
heat capacity: 16.08 J/(m^3 K)
deflection factors near [100]: slow T, fast T, L
  tilt towards [010]: [-0.939  1.     1.934]
  tilt towards [011]: [-0.576  0.638  1.934]
cone half-angle at [111]: 12.70 deg
[100] kappa0: 256.8 W/(m K); relative to unfocused mean: 1.698
  shares slow T, fast T, L: [0.68  0.253 0.066]
  heat capacity in 20 deg cone / isotropic: 1.834; by branch: [2.49 1.26 0.4 ]
[110] kappa0: 180.1 W/(m K); relative to unfocused mean: 1.191
  shares slow T, fast T, L: [0.315 0.549 0.137]
  heat capacity in 20 deg cone / isotropic: 0.856; by branch: [0.31 1.56 1.16]
[111] kappa0: 149.4 W/(m K); relative to unfocused mean: 0.988
  shares slow T, fast T, L: [0.542 0.266 0.192]
  heat capacity in 20 deg cone / isotropic: 0.724; by branch: [1.01 0.11 1.57]
ratio [100]/[111], no rim correction: 1.719
same ratio on second grid: 1.715
ratio [100]/[110]: 1.426
rim correction to [111] kappa: -0.149 %
wall imbalance left after correction: 0.01 %
[111] kappa with rim correction: 149.2 W/(m K)
ratio [100]/[111], final: 1.721
ratio [100]/[111] with focusing switched off: 0.942
ratio [100]/[111] at anisotropy 0.8: 0.678
ratio [100]/[111] at anisotropy 1.0: 1.000
ratio [100]/[111] at anisotropy 1.25: 1.522
weak-anisotropy test, ln([100]/[110]): integral 0.01274, law 0.01272
finite-length factor, linear wall T: [100] 0.722, [111] 0.840
finite-length ratio [100]/[111], linear wall T, no rim correction: 1.478
square rods, ratio [100]/[111]: 1.732 ({100} sides), 1.718 ({110} sides)
dominant phonon: x = 3.83, 239 GHz, wavelength 24.6 nm
isotope disorder parameter (rough abundances): 2.00e-04
isotope rate / wall rate, dominant phonon only: 0.0067
temperature where that ratio is 0.1: 5.9 K
specular fraction at normal incidence, 1 nm roughness: 7.71e-01
specular fraction at normal incidence, 20 nm roughness: 6.75e-46
dispersion shift of frequency (chain estimate): 2.0e-04
largest ratio change for 3 % in one constant: 0.069
ALL CHECKS PASSED
```
